\section*{Barrier reduction in reverse thermionic-field emission through a triangular Schottky barrier}

\section{Definitions and conventions}

A metal occupies $x<0$ and an n-type semiconductor $x>0$. Energies are measured from the metal Fermi level. The elementary charge $q$ and the field magnitude $F$ are positive. The conduction-band edge is
\begin{equation}
E_C(x)=\phi-qFx,\qquad x>0, \label{barrier}
\end{equation}
where $\phi$ is the barrier height, an energy. The contact is under a reverse bias much larger than $kT/q$, so the flow of electrons from semiconductor to metal is neglected and the final states are taken as empty. The field is treated as constant over the tunnelling path, and the image force is omitted at first; its size is examined below.

The semiconductor has $M$ equivalent valleys with principal axes along $x,y,z$ and masses $m,m_y,m_z$. With wavevectors measured from the valley centre, an electron of total energy $E_{\rm tot}$ obeys
\begin{equation}
E_{\rm tot}=E_C(x)+\frac{\hbar^2k_x^2}{2m}+E_t,\qquad
E_t=\frac{\hbar^2k_y^2}{2m_y}+\frac{\hbar^2k_z^2}{2m_z}.
\label{dispersion}
\end{equation}
The transverse wavevector is conserved at the flat interface, and the metal is assumed to offer states at each transverse wavevector that matters. The normal energy is $E=E_{\rm tot}-E_t$. In the leading WKB approximation used below, the transmission probability $D$ depends on $E$ alone, because \eqref{dispersion} fixes $k_x$ through $E-E_C(x)$.

The result to be derived is that the exponent of the current contains $\phi-\Delta\phi$ in place of $\phi$, with
\begin{equation}
\Delta\phi=\frac{(q\hbar F)^2}{24m(kT)^2}. \label{target}
\end{equation}
The maximum of the band edge stays at $\phi$. The quantity $\Delta\phi$ expresses the gain from tunnelling below that maximum.

\section{The current as an integral over normal energy}

With two spin states, the current density is the sum of $q v_x f D$ over wavevectors, where $f$ is the Fermi function. At fixed transverse wavevector, $v_x\,dk_x=dE/\hbar$. Hence
\begin{equation}
J=\frac{2qM}{(2\pi)^3\hbar}\int d^2k_t\int dE\,D(E)f(E+E_t).
\label{count}
\end{equation}
An ellipse of constant $E_t$ has semi-axes $\sqrt{2m_yE_t}/\hbar$ and $\sqrt{2m_zE_t}/\hbar$, so its area is $2\pi\sqrt{m_ym_z}\,E_t/\hbar^2$. Therefore $d^2k_t=2\pi\sqrt{m_ym_z}\,dE_t/\hbar^2$. The remaining transverse integral is
\begin{equation}
\int_0^\infty\frac{dE_t}{1+e^{(E+E_t)/kT}}
=kT\ln\!\left(1+e^{-E/kT}\right), \label{supply}
\end{equation}
because $-kT\ln(1+e^{-(E+E_t)/kT})$ is an antiderivative which vanishes at the upper limit. Inserting both results in \eqref{count} gives
\begin{align}
J&=\frac{A^*T^2}{kT}\int dE\,D(E)\ln\!\left(1+e^{-E/kT}\right),\label{current}\\
A^*&=\frac{qM\sqrt{m_ym_z}\,k^2}{2\pi^2\hbar^3}. \label{richardson}
\end{align}
The transverse masses enter the Richardson constant $A^*$; the normal mass enters $D$. If $D$ is zero below $\phi$ and one above it, and $\phi\gg kT$, equation \eqref{current} gives the thermionic current
\begin{equation}
J_{\rm TE}=A^*T^2e^{-\phi/kT}. \label{te}
\end{equation}

\section{Transmission and the competition of two exponentials}

Let $u=\phi-E$ be the depth below the barrier top. Under the barrier the decay constant is $\kappa=\sqrt{2m(u-qFx)}/\hbar$, and the electron leaves at $x=u/(qF)$. The leading WKB transmission is $D=e^{-S}$. With $w=u-qFx$ and $dx=-dw/(qF)$,
\begin{align}
S&=2\int_0^{u/(qF)}\kappa\,dx
=\frac{2\sqrt{2m}}{\hbar qF}\int_0^u w^{1/2}\,dw
=a\,u^{3/2},\nonumber\\
a&=\frac{4\sqrt{2m}}{3q\hbar F}. \label{action}
\end{align}

For energies several $kT$ above the Fermi level, $\ln(1+e^{-E/kT})\simeq e^{-E/kT}=e^{-\phi/kT}e^{u/kT}$. The tunnelling part of \eqref{current} becomes
\begin{equation}
J\simeq\frac{A^*T^2}{kT}e^{-\phi/kT}\int du\,e^{h(u)},\qquad
h(u)=\frac{u}{kT}-a u^{3/2}. \label{h}
\end{equation}
The first term of $h$ grows with depth because lower states are more heavily occupied. The second falls because the barrier is thicker and higher for those states. The product of the two corresponding exponentials peaks at an intermediate energy.

\section{Saddle-point integration}

\subsection{Position and height of the peak}

The stationary point satisfies
\begin{equation}
h'(u_s)=\frac1{kT}-\frac32a\sqrt{u_s}=0
\quad\Longrightarrow\quad
\sqrt{u_s}=\frac{2}{3akT}. \label{stationary}
\end{equation}
Substituting $a$ from \eqref{action},
\begin{equation}
\sqrt{u_s}=\frac{q\hbar F}{2\sqrt{2m}\,kT},\qquad
u_s=\frac{(q\hbar F)^2}{8m(kT)^2}. \label{us}
\end{equation}
To evaluate the peak, write $a u_s^{3/2}=u_s(a\sqrt{u_s})$ and use \eqref{stationary}:
\begin{equation}
a u_s^{3/2}=\frac{2u_s}{3kT},\qquad
h(u_s)=\frac{u_s}{kT}-\frac{2u_s}{3kT}=\frac{u_s}{3kT}. \label{height}
\end{equation}
Thus $h(u_s)=\Delta\phi/kT$ with $\Delta\phi=u_s/3$, which is \eqref{target}. The electron gains $u_s/kT$ in the occupation exponent by starting at depth $u_s$, and two thirds of this gain is paid back as tunnelling attenuation.

\subsection{Width and prefactor}

The second derivative is $h''(u)=-(3a/4)u^{-1/2}$. Equation \eqref{stationary} gives $a=2/(3kT\sqrt{u_s})$, so
\begin{equation}
h''(u_s)=-\frac{1}{2kTu_s}. \label{curvature}
\end{equation}
The stationary point is a maximum along the real energy axis, and the distribution has standard deviation $\sigma=\sqrt{2kTu_s}$. When the peak is well inside the integration range, the limits may be extended to infinity:
\begin{equation}
\int du\,e^{h(u)}\simeq e^{\Delta\phi/kT}
\int_{-\infty}^{\infty}\!ds\,e^{-s^2/(4kTu_s)}
=\sqrt{4\pi kTu_s}\,e^{\Delta\phi/kT}. \label{gaussian}
\end{equation}
Insertion in \eqref{h} yields
\begin{align}
J&\simeq A^*T^2\sqrt{\frac{4\pi u_s}{kT}}
\exp\!\left[-\frac{\phi-\Delta\phi}{kT}\right]\nonumber\\
&=A^*T^2\,q\hbar F\sqrt{\frac{\pi}{2m(kT)^3}}
\exp\!\left[-\frac{\phi-\Delta\phi}{kT}\right]. \label{result}
\end{align}
At fixed temperature, $\ln(J/F)$ is therefore linear in $F^2$, with slope $(q\hbar)^2/[24m(kT)^3]$. The prefactor also grows with $F$, so $\Delta\phi$ does not contain the whole increase of the current.

\subsection{The first correction}

Define $\lambda=u_s/kT$ and substitute $u=u_s(1+t)^2$, for which $du=2u_s(1+t)\,dt$. Since $a u_s^{3/2}=2\lambda/3$,
\begin{equation}
h=\lambda(1+t)^2-\frac{2\lambda}{3}(1+t)^3
=\frac{\lambda}{3}-\lambda t^2-\frac{2\lambda}{3}t^3. \label{cubic}
\end{equation}
The linear terms cancel, as they must at a stationary point. Expand the cubic exponential and average with the weight $e^{-\lambda t^2}$, for which $\langle t^4\rangle=3/(4\lambda^2)$ and $\langle t^6\rangle=15/(8\lambda^3)$. Odd powers vanish. The factor multiplying \eqref{gaussian} is
\begin{align}
&\left\langle(1+t)\left(1-\frac{2\lambda}{3}t^3
+\frac{2\lambda^2}{9}t^6+\cdots\right)\right\rangle\nonumber\\
&\qquad=1-\frac{1}{2\lambda}+\frac{5}{12\lambda}+O(\lambda^{-2})
=1-\frac{1}{12\lambda}+O(\lambda^{-2}). \label{correction}
\end{align}
The two contributions of order $1/\lambda$ nearly cancel, so this correction is small. At moderate $\lambda$ the end of the tunnelling range at the barrier top also matters. At $\lambda=5$ the tunnelling integral alone is 4.2\% below \eqref{gaussian}; adding emission over the top, with unit transmission, reduces the difference to 1.8\%.

\section{What an Arrhenius plot measures}

Let $\beta=1/kT$ and hold $F$ and $\phi$ fixed. Then $\Delta\phi=C\beta^2$ with $C=(q\hbar F)^2/(24m)$, and $u_s/kT=3C\beta^3$. Equation \eqref{result} gives
\begin{equation}
\ln\frac{J}{T^2}=\text{constant}+\frac32\ln\beta-\beta\phi+C\beta^3.
\label{arrhenius}
\end{equation}
The energy obtained from the slope is therefore
\begin{equation}
E_A=-\frac{d\ln(J/T^2)}{d\beta}
=\phi-3\Delta\phi-\frac32kT. \label{ea}
\end{equation}
It differs from $\phi-\Delta\phi$ because the reduction and the prefactor both depend on temperature; they contribute $-2\Delta\phi$ and $-\frac32kT$ respectively. The physical reason follows from \eqref{current} with Boltzmann supply: $J/T^2\propto\beta\int D e^{-\beta E}dE$, so $E_A=\langle E\rangle-kT$, where $\langle E\rangle$ is the mean normal energy of the emitted electrons. The slope measures where the electrons cross, near $\phi-u_s=\phi-3\Delta\phi$.

\section{Limits of validity}

\subsection{Low field: return to thermionic emission}

The peak must lie well below the barrier top. Its distance from the top in standard deviations is $u_s/\sigma=\sqrt{\lambda/2}$, so the method requires $\lambda\gg1$. As $F\to0$, \eqref{result} tends to zero through its prefactor, whereas the full current tends to \eqref{te}. Emission over the top, omitted from \eqref{h}, is then the dominant part.

\subsection{High field: emission near the Fermi level}

The peak must also lie above the Fermi level by more than its width: $\phi-u_s>\sigma$. It reaches the Fermi level when $u_s=\phi$, that is, at
\begin{equation}
F_{\rm lim}=\frac{kT\sqrt{8m\phi}}{q\hbar}. \label{flimit}
\end{equation}
Beyond this field the Boltzmann factor assigns an occupation above one to the states at the supposed peak, and \eqref{result} fails.

The other regime follows by expanding the action about $E=0$: $S\simeq S_0-cE$, with $S_0=a\phi^{3/2}$ and $c=\frac32a\sqrt\phi$. Let $p=ckT$. For $0<p<1$, integration by parts has vanishing boundary terms, and the substitution $y=e^{E/kT}$ gives
\begin{align}
\int_{-\infty}^{\infty}\!dE\,e^{cE}\ln(1+e^{-E/kT})
&=\frac1{p}\int_{-\infty}^{\infty}\frac{e^{cE}\,dE}{1+e^{E/kT}}\nonumber\\
&=\frac{kT}{p}\int_0^\infty\frac{y^{p-1}}{1+y}\,dy
=\frac{\pi kT}{p\sin\pi p}. \label{beta}
\end{align}
Thus, within this linear expansion,
\begin{equation}
J\simeq A^*T^2\frac{\pi}{p\sin\pi p}e^{-S_0},\qquad
p=\sqrt{\frac{\phi}{u_s}}, \label{fe}
\end{equation}
where the form of $p$ uses \eqref{stationary}. The condition $p<1$ is $u_s>\phi$, so the same field \eqref{flimit} separates the two descriptions. Near $p=1$ the linear expansion is itself inadequate and \eqref{current} should be integrated numerically. For $p\ll1$, $\pi/(p\sin\pi p)\to1/p^2$; the factors of $T$ cancel, leaving field emission.

\section{Worked example: a contact on silicon carbide}

Take rough typical values for a titanium-like contact on n-type 4H-SiC: $\phi=1.20$ eV, $F=1.00$ MV/cm, $T=300$ K, $m=0.33m_0$, $m_y=0.58m_0$, $m_z=0.31m_0$ and $M=3$. Here $m_0$ is the free-electron mass, $x$ is the $c$ axis of the crystal, and $m_y$ is the mass along the line from the zone centre to the valley. The three valleys differ by rotations about $x$, which leave the area of the transverse ellipse, and hence $A^*$, unchanged. In convenient units $qF=0.100$ eV/nm, $\hbar^2/m_0=0.07620$ eV\,nm$^2$ and $kT=0.02585$ eV. Equation \eqref{us} gives
\begin{equation}
u_s=\frac{0.07620\,(0.100)^2}{8(0.33)(0.02585)^2}\ {\rm eV}
=0.432\ {\rm eV},\qquad
\Delta\phi=\frac{u_s}{3}=0.144\ {\rm eV}. \label{example}
\end{equation}
Thus $\lambda=16.7$, and the saddle action is $2\lambda/3=11.1$. The peak lies 0.768 eV above the Fermi level and has width $\sigma=0.149$ eV. It is 2.9 widths below the barrier top and 5.1 widths above the Fermi level, so both conditions hold. Electrons at the peak tunnel through $u_s/(qF)=4.3$ nm.

The exponential enhancement over \eqref{te} is $e^{0.144/0.02585}=262$, and the prefactor is $\sqrt{4\pi\lambda}=14.5$. Their product is $3.80\times10^3$. Expressed as an energy, $kT\ln(3.80\times10^3)=0.213$ eV, of which 0.144 eV comes from $\Delta\phi$ and 0.069 eV from the prefactor. With $A^*=153$ A\,cm$^{-2}$K$^{-2}$,
\begin{equation}
J_{\rm TE}=9.5\times10^{-14}\ {\rm A/cm^2},\qquad
J=3.6\times10^{-10}\ {\rm A/cm^2}. \label{numbers}
\end{equation}

Numerical integration of \eqref{current}, with Fermi--Dirac supply, WKB tunnelling and unit transmission above the top, gives 0.9944 times the saddle value. Equation \eqref{correction} predicts 0.9950. The numerical Arrhenius energy is 0.729 eV, in agreement with \eqref{ea}, while $\phi-\Delta\phi=1.056$ eV. Reading the slope as $\phi-\Delta\phi$ would be wrong by about 0.33 eV, and reading it as $\phi$ by about 0.47 eV.

With temperature and the other parameters fixed, the ratio of the saddle current to the integrated current varies with field as follows:
\begin{center}
\begin{tabular}{ccccc}
$F$ (MV/cm) & $\lambda$ & $\phi-u_s$ (eV) & $\Delta\phi$ (eV) & ratio\\
0.3 & 1.50 & 1.161 & 0.013 & 1.00\\
0.5 & 4.18 & 1.092 & 0.036 & 1.02\\
1.0 & 16.7 & 0.768 & 0.144 & 1.01\\
1.5 & 37.6 & 0.228 & 0.324 & 1.18\\
2.0 & 66.8 & $-0.528$ & 0.576 & 23.7
\end{tabular}
\end{center}
The agreement at 0.3 MV/cm does not show that the saddle picture holds there, since $\lambda$ is only 1.5. The ratio exceeds one at 0.5 MV/cm and must tend to zero with the field, so it has to cross one; the entry at 0.3 MV/cm lies close to that crossing. At high field, $F_{\rm lim}=1.67$ MV/cm. At 1.5 MV/cm the peak is already only about one width above the Fermi level, and the formula is 18\% too high relative to the integral. At 2.0 MV/cm it is too high by a factor of 24.

Raising the temperature to 450 K at 1 MV/cm reduces $\Delta\phi$ to 0.064 eV and $\lambda$ to 4.95. The saddle current rises to $4.6\times10^{-5}$ A/cm$^2$, because the thermal supply grows much faster than the tunnelling enhancement falls. It is 1.8\% above the integrated current.

\section{The model beside a real contact}

The following factors multiply the integrated current at 300 K and 1 MV/cm. Each is calculated alone, with all other inputs fixed.

The image force adds $-b/x$ to \eqref{barrier}, with $b=q^2/(16\pi\epsilon)$ and permittivity $\epsilon=10\epsilon_0$. Setting the derivative of $-qFx-b/x$ to zero gives $x=\sqrt{b/(qF)}$ and a lowering of the maximum by $2\sqrt{bqF}=0.120$ eV. Integration of the action through this modified barrier raises the current by a factor of 3.5. Replacing $\phi$ by $\phi-0.120$ eV in \eqref{result} would instead give a factor of 104. That replacement shifts the whole barrier down, whereas the image potential decays with distance: from $2\sqrt{bqF}=0.120$ eV, $b=0.036$ eV\,nm, so at 4.3 nm it is only 0.008 eV. The full Schottky lowering and $\Delta\phi$ therefore must not simply be added in this case. The factor of 3.5 also depends on using the static permittivity. The tunnelling time at the saddle, $(\hbar/2)|dS/dE|=\hbar/(2kT)=13$ fs, is comparable with the response time of the lattice, so a smaller permittivity may apply; with a rough high-frequency value of $6.5\epsilon_0$ the factor would be 6.2.

A two-band dispersion, $\kappa^2=2mw(1-w/E_g)/\hbar^2$, with $w$ the local depth below the band edge and a rough gap $E_g=3.2$ eV, gives a factor of 2.2. Making the normal mass 10\% lighter gives 2.0. The direction of the mass matters: using $0.58m_0$ for tunnelling would reduce $\Delta\phi$ to 0.082 eV. Matching waves to a free-electron metal whose band bottom is 5 eV below the Fermi level, with the transverse kinetic energy in the metal neglected, gives a factor of 1.5. This calculation uses Airy functions in the triangular barrier and does not assume the WKB exponent. The neglected energy is not small in 4H-SiC: the valleys lie at the M points of the Brillouin zone, where a free electron with the same transverse wavevector has a kinetic energy of about 5.3 eV. Including it gives factors between 1.4 and 1.9 for metal band depths of 5, 6, 8 and 11 eV. This matching pairs each semiconductor state with a single metal wave. At 5 eV, about a tenth of the thermally weighted transverse states at the peak energy have no such partner; at 4.5 eV about half have none, and the factor falls to 0.7. A periodic interface conserves the transverse wavevector only up to a reciprocal-lattice vector, so these states can still couple to metal waves near the opposite M point, which the calculation leaves out.

For a rough doping of $10^{16}$ cm$^{-3}$, the depletion width is $\epsilon F/(qN_D)=5.5$ $\mu$m and the potential drop is half the product of field and width, 276 V. Band curvature over the short tunnelling path lowers the current by 0.5\%, and replacing Boltzmann by Fermi--Dirac supply changes it by less than 0.001\%. The field is 0.40 of a rough breakdown field of 2.5 MV/cm.

These inputs lie in the regime of silicon carbide power diodes, but \eqref{numbers} is a model current: including the image force (with $\epsilon=10\epsilon_0$) and the two-band dispersion together makes the integrated current 6.2 times larger. The slopes change as well: at 1 MV/cm the Arrhenius energy falls from 0.729 to 0.661 eV, and the slope of $\ln(J/F)$ against $F^2$ rises by about 18\%, so a mass extracted from that slope with \eqref{result} would be about 15\% too small. Real contacts also break the assumption of one uniform barrier and field. By \eqref{result}, a patch with $\phi$ lower by 0.1 eV has a local current density larger by $e^{0.1/0.02585}\simeq48$. At an edge where the field is 10\% higher, $\Delta\phi$ rises by 21\%, and the local density grows by $1.1\,e^{0.21(0.144)/0.02585}\simeq3.5$. Their effect on the total current depends on their areas. Trap-assisted tunnelling is a separate path that is not estimated here.

\section*{Computed results}
\begin{verbatim}
Barrier: 1.20 eV; field: 1.00 MV/cm
Temperature: 300 K; kT: 0.02585 eV
Masses normal, y, z: 0.33, 0.58, 0.31 m0
Valleys: 3; relative permittivity: 10.0
Doping: 1.0e+16 cm^-3; gap: 3.2 eV
hbar^2/m0: 0.076200 eV nm^2
Saddle depth u_s: 0.4319 eV; u_s/kT: 16.706
Saddle energy above Fermi level: 0.7681 eV
Gaussian width: 0.1494 eV
Exit distance: 4.319 nm
WKB action at saddle: 11.1372
WKB transmission at saddle: 1.4561e-05
Barrier reduction Delta: 0.1440 eV = 144.0 meV
Effective exponent barrier: 1.0560 eV
Saddle prefactor: 14.489
Exponential enhancement: 262.06
Total enhancement: 3797.1
Richardson constant: 152.87 A/cm^2/K^2
Thermionic current: 9.5379e-14 A/cm^2
Saddle current: 3.6216e-10 A/cm^2
Integrated current: 3.6013e-10 A/cm^2
Integrated/saddle current: 0.99440
First-correction prediction: 0.99501
Arrhenius energy, numerical: 0.7288 eV
Arrhenius energy, formula: 0.7293 eV
Field for saddle at Fermi level: 1.667 MV/cm
Field scan at 300 K: F MV/cm, u_s/kT, E_s eV, Delta eV, J ratio
J ratio = saddle current/integrated current
  0.3, 1.50, 1.161, 0.0130, 0.9999
  0.5, 4.18, 1.092, 0.0360, 1.0197
  1.0, 16.71, 0.768, 0.1440, 1.0056
  1.5, 37.59, 0.228, 0.3239, 1.1758
  2.0, 66.82, -0.528, 0.5758, 23.7295
450 K Delta: 0.0640 eV; u_s/kT: 4.95
450 K saddle/integrated current: 1.0184
450 K saddle current: 4.6218e-05 A/cm^2
Image-force peak lowering: 0.1200 eV
Image-force current factor: 3.524
Full-lowering factor exp(lowering/kT): 103.7
Fermi/Boltzmann current ratio: 0.99999704
Doping-curvature current factor: 0.99547
Two-band dispersion current factor: 2.168
Current factor for 10% lighter normal mass: 1.958
Delta if normal mass were 0.58 m0: 0.0819 eV
Metal band depth for wave matching: 5.0 eV
Wave-matched/WKB current: 1.499
Semiclassical matching factor: 1.553
Depletion width: 5.526 um
Depletion potential drop: 276.3 V
Field/rough breakdown field: 0.40
\end{verbatim}
